# The reflection principle for bound-to-repulsive bands, with its first correction

## What goes wrong

The simplest way to draw a bound-to-repulsive band is to reflect the bound wavefunction in the upper potential curve, so that each node at $x_n$ becomes a zero of the spectrum at the energy $V(x_n)$. In the model worked out below, with a lower vibrational quantum of 200 cm⁻¹, this puts the central zero of the $v=3$ band 235 cm⁻¹ too low. A program that reads an upper potential from observed zeros makes the same error in reverse and returns a curve that is too high. The correction is a short formula that needs no continuum wavefunctions.

## Setting and result

Let $x$ be the vibrational coordinate and $m$ the reduced mass. The lower state $\psi_v$ is real, normalised and bound in $V_g(x)$ with energy $E_v$. The upper curve $V(x)$ is smooth, rises without limit to the left and falls monotonically to its dissociation limit on the right, so that

$$F(x)=-V'(x)>0 .$$

Rotation is neglected and the transition moment is taken constant. The upper states $\phi_E$ are real and energy-normalised, $\int\phi_E\phi_{E'}\,dx=\delta(E-E')$, with the sign that makes them positive in the forbidden region. The quantities wanted are

$$A(E)=\int\phi_E\,\psi_v\,dx,\qquad P(E)=A(E)^2 .$$

$P$ is the Franck-Condon density per unit energy. The photon energy is $E-E_v$ when both are counted from a common origin; the photon-energy factor of an absorption cross section is not included in $P$.

Write $\eta=\hbar^2/2m$, $\partial=d/dx$, and let $x_E$ be the turning point, $V(x_E)=E$. To first order in $\eta$ at fixed $\psi_v$,

$$\sqrt F\,A(E)=\big[\psi_v+\eta K\psi_v\big]_{x=x_E},\qquad K=-(p\,\partial^3+b\,\partial^2+a_1\partial+d), \tag{1}$$

$$p=\frac1{3F},\quad b=\frac{V''}{2F^2},\quad a_1=\frac{V'''}{3F^2}+\frac{V''^2}{2F^3},\quad d=\frac{a_1'}2-\frac{p'''}4 . \tag{2}$$

## Linear upper curve

Let $F$ be constant. Then $V(x)-E=-F(x-x_E)$, and the Schrödinger equation $\eta\phi''=(V-E)\phi$ becomes

$$\phi''=-\frac{x-x_E}{\ell^3}\,\phi,\qquad \ell^3=\frac{\eta}{F}=\frac{\hbar^2}{2mF}.$$

With $z=(x_E-x)/\ell$ this is $d^2\phi/dz^2=z\phi$. The solution that decays in the forbidden region $x<x_E$ is $\phi_E=N\,\mathrm{Ai}(z)$.

The constant $N$ follows from

$$\mathrm{Ai}(z)=\frac1{2\pi}\int e^{i(s^3/3+sz)}ds .$$

In the overlap of two such functions, the integral over $x$ forces their integration variables to be opposite. The cubic phases cancel and leave

$$\int\mathrm{Ai}\Big(\frac{x_E-x}\ell\Big)\mathrm{Ai}\Big(\frac{x_{E'}-x}\ell\Big)dx=\ell\,\delta\Big(\frac{x_E-x_{E'}}\ell\Big)=\ell^2\delta(x_E-x_{E'})=\ell^2F\,\delta(E-E').$$

The last step uses $|dE/dx_E|=F$. Hence $N=1/(\ell\sqrt F)$ and

$$\sqrt F\,A(E)=\int\frac1\ell\,\mathrm{Ai}\Big(\frac{x_E-x}\ell\Big)\psi_v(x)\,dx .$$

Put $s=\ell k$ in the Airy integral and define $\tilde\psi(k)=(2\pi)^{-1/2}\int e^{-ikx}\psi_v\,dx$. Then

$$\sqrt F\,A(E)=\frac1{\sqrt{2\pi}}\int e^{ikx_E}\,e^{i\ell^3k^3/3}\,\tilde\psi(k)\,dk. \tag{3}$$

As $\ell\to0$ the cubic phase disappears, the Airy kernel acts as a delta function, and

$$P(E)=\frac{\psi_v(x_E)^2}{F}. \tag{4}$$

This is the reflection principle. The factor $1/F$ is the Jacobian that turns probability per length into probability per energy.

For the next term, $\partial$ acting on $e^{ikx}$ gives $ik$, and $ik^3=-(ik)^3$. The term linear in the phase is therefore $-(\ell^3/3)\psi_v'''$:

$$\sqrt F\,A=\psi_v-\frac{\hbar^2}{6mF}\,\psi_v'''+R,\qquad |R|\le\frac{\ell^6}{18}\int|k|^6|\tilde\psi|\frac{dk}{\sqrt{2\pi}} . \tag{5}$$

The bound follows from $|e^{i\theta}-1-i\theta|\le\theta^2/2$. Equation (5) agrees with (1), since $V''=V'''=0$ leaves only $p$.

The size of the phase decides whether the expansion is useful. With local kinetic energy $T=\eta k^2$,

$$\theta=\frac{\ell^3k^3}3=\frac{Tk}{3F}, \tag{6}$$

and this should be well below one. It grows with $v$ and with decreasing slope. The local $k$ represents $\tilde\psi$ well only when $\psi_v$ has several oscillations, so for $v=0$ the estimate is too optimistic and the bound in (5) is the safer guide.

## Curved upper curve

Regard the scaled amplitude as a function of the turning point, $(W\psi)(x)=\sqrt{F(x)}\,A(V(x))$. Two properties fix the linear map $W$.

First, let $H=V-\eta\partial^2$ be the upper Hamiltonian. Integration by parts gives $\int\phi_E H\psi\,dx=E\int\phi_E\psi\,dx$, so $WH=VW$. Second, the $\phi_E$ are complete and $dE=F\,dx$ in magnitude, so $\int(W\psi)(W\chi)\,dx=\int\psi\chi\,dx$.

Insert $W=1+\eta K$ and keep terms of order $\eta$. The first property gives $KV-\partial^2=VK$, and the second gives $K$ plus its transpose equal to zero:

$$[K,V]=\partial^2,\qquad K^{T}=-K. \tag{7}$$

To solve the first condition, use

$$[\partial^3,V]=3V'\partial^2+3V''\partial+V''',\quad[\partial^2,V]=2V'\partial+V'',\quad[\partial,V]=V'.$$

With $V'=-F$, the powers of $\partial$ in $[K,V]=\partial^2$ require

$$3pF=1,\qquad 2bF=3pV'',\qquad a_1F=pV'''+bV'' ,$$

which are the first three coefficients in (2).

For the second condition, transposition reverses the order of factors and changes the sign of each $\partial$. Thus

$$-(K+K^T)=(p\partial^3-\partial^3p)+(b\partial^2+\partial^2b)+(a_1\partial-\partial a_1)+2d .$$

Moving all derivatives to the right gives the coefficients $2b-3p'$ of $\partial^2$, $2b'-3p''$ of $\partial$, and $-p'''+b''-a_1'+2d$ of unity. Since $F'=-V''$, one has $p'=V''/(3F^2)$ and $b=\tfrac32p'$, so the first two vanish. The last vanishes if $2d=a_1'-\tfrac12p'''$, which is the fourth coefficient.

It remains to see that a map obeying (7) reproduces the spectrum. Let $W_0=1+\eta K$. By (7), $W_0H-VW_0=-\eta^2K\partial^2$. Differentiating $e^{-iV(t-s)}W_0e^{-iHs}$ with respect to $s$ and integrating from 0 to $t$ gives

$$W_0e^{-iHt}-e^{-iVt}W_0=i\eta^2\int_0^t e^{-iV(t-s)}K\partial^2e^{-iHs}\,ds .$$

If the evolving state stays smooth, the right side is of order $\eta^2$ for each fixed $t$. A smooth function $f(H)$ is a superposition of the $e^{-iHt}$, so $W_0f(H)=f(V)W_0+O(\eta^2)$. Because $W_0$ preserves overlaps to the same order,

$$\int f(E)P(E)\,dE=\langle\psi_v|f(H)|\psi_v\rangle=\int f(V)\,(W_0\psi_v)^2dx+O(\eta^2).$$

With two different states on the two sides, the same argument fixes the products $A_\psi A_\chi$, hence the amplitudes up to a common sign, which the convention for $\phi_E$ settles. This establishes (1) for averages over energy. Reading it point by point assumes in addition that $A(E)$ has an expansion in $\eta$ with smooth coefficients. Equation (5) proves that for the linear curve.

For an exponential wall $V=Be^{-x/L}$ one has $F=V/L$, $V''=F/L$, $V'''=-F/L^2$ and $p'=p/L$. Then $b=3p/(2L)$, $a_1=p/(2L^2)$, $d=0$, and

$$K=-\frac1{3F}\Big(\partial^3+\frac3{2L}\partial^2+\frac1{2L^2}\partial\Big). \tag{8}$$

## Where the nodes go

The lower Schrödinger equation is $\eta\psi_v''=-T\psi_v$ with $T(x)=E_v-V_g(x)$. Its derivative is $\eta\psi_v'''=-T'\psi_v-T\psi_v'$. At a node both $\psi_v$ and $\psi_v''$ vanish, and $\eta\psi_v'''=-T_n\psi_v'$, so

$$\eta K\psi_v=(pT_n-\eta a_1)\,\psi_v' .$$

The corrected amplitude at $x_n+\delta$ is $\psi_v'\,(\delta+pT_n-\eta a_1)$ to first order. It vanishes at $\delta=-T_n/(3F)+\eta a_1$. The energy there is $V(x_n)-F\delta$, or

$$E_n=V(x_n)+\frac{T_n}3-\frac{\hbar^2}{2m}\Big[\frac{V'''}{3F}+\frac{V''^2}{2F^2}\Big]. \tag{9}$$

For the exponential wall the last term is $-\hbar^2/(12mL^2)$. To recover a potential from measured zeros, solve (9) for $V(x_n)$.

The factor one third can be read from (3). Near a node deep in the allowed region, $\psi_v$ resembles $\sin k(x-x_n)$. The linear curve adds the phase $\pm\ell^3k^3/3$ to its two running waves and turns it into $\sin k(x-x_n+\ell^3k^2/3)$. The zero moves by $-\ell^3k^2/3=-T/(3F)$, which raises its energy by $T/3$. A wave packet moves by the derivative of the phase with respect to $k$, which is $\ell^3k^2$, three times as far. Its energy rises by the full $T$, as expected for a transition that conserves momentum.

The mean energy shows the same thing. From (1), the density to first order is

$$P=\frac1F\big[\psi_v^2+2\eta\,\psi_vK\psi_v\big]_{x_E}. \tag{10}$$

The correction leaves the total unchanged, because an antisymmetric $K$ has $\langle K\rangle=0$. It changes the mean energy by

$$2\eta\langle VK\rangle=\eta\langle VK-KV\rangle=-\eta\langle\partial^2\rangle=\langle T\rangle ,$$

which completes the exact mean $\langle V\rangle+\langle T\rangle$.

## How many zeros

Choose a fixed interval of $x_E$ that contains all $v$ nodes and has no node at its ends. As $F$ grows, $\sqrt F A$ and its derivative converge uniformly to $\psi_v$ and $\psi_v'$. For the linear curve this follows from (3); for a curved one it rests on the assumed expansion. The nodes are simple, since $\psi_v$ and $\psi_v'$ cannot vanish together. Near each node the derivative keeps its sign, so there is one zero; elsewhere $|\psi_v|$ is bounded away from zero, so there is none. For a steep enough curve the interval therefore holds $v$ zeros.

This is not a count over all energies. Take the linear curve and the harmonic ground state of width $a=\sqrt{\hbar/m\omega}$, centred at $x=0$, for which $\tilde\psi\propto e^{-a^2k^2/2}$. In (3) set $k=\sigma-i\kappa$ with $\kappa=a^2/(2\ell^3)$. The shift is allowed because the integrand vanishes at both ends of every line short of the final one. The three parts of the exponent are

$$\tfrac i3\ell^3k^3=\tfrac i3\ell^3\sigma^3+\ell^3\kappa\sigma^2-i\ell^3\kappa^2\sigma-\tfrac13\ell^3\kappa^3,$$

$$-\tfrac12a^2k^2=-\ell^3\kappa\sigma^2+2i\ell^3\kappa^2\sigma+\ell^3\kappa^3,\qquad ikx_E=i\sigma x_E+\kappa x_E .$$

The squares cancel, and the integral over $\sigma$ is an Airy function:

$$\sqrt F\,A\propto e^{\kappa x_E+2\ell^3\kappa^3/3}\;\mathrm{Ai}\Big(\frac{x_E}\ell+\frac{a^4}{4\ell^4}\Big). \tag{11}$$

The first zero of $\mathrm{Ai}$ is at $-2.338$, so even $v=0$ has a spectral zero at

$$x_E=-\frac{a^4}{4\ell^3}-2.338\,\ell=-\frac{Fa}{2\hbar\omega}\,a-2.338\,\ell ,$$

followed by more at higher energy. Their energies above $V(0)$ rise with $F$; in $x_E$ the first zero recedes once $Fa$ exceeds about $1.2\,\hbar\omega$. A zero-finding routine should be confined to the window where $\psi_v$ has appreciable weight.

## Worked example

The model has $m=20$ u, a harmonic lower curve with $\hbar\omega=200$ cm⁻¹, $v=3$, and $V=16000\ \text{cm}^{-1}\,e^{-x/L}$ with $L=0.50$ Å. Here $x$ is measured from the lower minimum and $E$ from the upper dissociation limit. Then $a=0.09181$ Å, the slope at $x=0$ is $16000/0.50=32000$ cm⁻¹/Å, and $Fa=2938$ cm⁻¹.

The reference values come from Numerov integration of the upper Schrödinger equation. Each solution is scaled at large $x$ to $\sqrt{2m/(\pi\hbar^2k)}\,\sin(kx+\text{phase})$, with $k$ now the asymptotic wavenumber, and its overlap with $\psi_3$ is summed on the grid. This scaling is energy normalisation: a sine of amplitude $C$ gives $C^2(\pi/2)\delta(k-k')$, and $\delta(k-k')=(\hbar^2k/m)\,\delta(E-E')$.

**Zeros.** The nodes of $\psi_3$ are at $x=0$ and $x=\pm\sqrt{3/2}\,a=\pm0.1124$ Å. The local kinetic energy is $3.5\times200=700$ cm⁻¹ at the centre and $700-\tfrac12\times1.5\times200=550$ cm⁻¹ at the outer nodes. The curvature term is $-\hbar\omega a^2/(12L^2)=-0.6$ cm⁻¹. For the central zero, (9) gives $16000+233.3-0.6=16232.8$ cm⁻¹ before rounding of the parts. All three, in cm⁻¹:

| node (Å) | reflected | corrected | numerical |
|---|---|---|---|
| −0.1124 | 20034.8 | 20217.6 | 20223.1 |
| 0 | 16000.0 | 16232.8 | 16234.7 |
| +0.1124 | 12777.7 | 12960.5 | 12956.1 |

The remaining errors are at most 3% of the numerical shifts. The numerical spectrum has three zeros for $|x_E|<3.5a$.

**Density.** Take $x_E=0.3a$, where $E=15142.5$ cm⁻¹. In units of $a$ and $\hbar\omega$, $\eta=\tfrac12$, $L=5.446$ and $F=15142.5/(200\times5.446)=13.90$. From $\psi_3\propto(8x^3-12x)e^{-x^2/2}$,

$$\frac{\psi'}\psi=2.608,\qquad\frac{\psi''}\psi=x^2-7=-6.91,\qquad\frac{\psi'''}\psi=2x+(x^2-7)\frac{\psi'}\psi=-17.42 .$$

The bracket in (8), divided by $\psi$, is $-17.42-1.90+0.04=-19.28$. The relative correction in (10) is $19.28/(3\times13.90)=0.462$, which raises the reflected density from 44.2 to 64.7. In units of $10^{-6}$ per cm⁻¹:

| $x_E/a$ | reflected | first order | numerical |
|---|---|---|---|
| −1.9 | 78.5 | 82.7 | 82.6 |
| −0.6 | 74.9 | 79.3 | 76.3 |
| −0.3 | 39.6 | 26.5 | 25.4 |
| +0.3 | 44.2 | 64.7 | 63.7 |
| +0.6 | 93.3 | 95.0 | 89.3 |
| +1.9 | 157.8 | 150.6 | 147.8 |

On the flanks of the central node the correction removes most of the error. At $\pm0.6a$ it makes the density worse. These points lie close to the inner antinodes, where the part of $\eta K\psi_v$ proportional to $\psi_v'$ nearly vanishes and the second order matters. A local standing wave shows its size: the phases $\pm\theta$ shift the wave, so that its value at the position of the old antinode is multiplied by $\cos\theta$, and the density there by about $1-\theta^2$. At $+0.6a$, (6) gives $\theta\approx0.22$, a reduction of about 5%; the first-order value is in fact 6% above the numerical one. Over $|x_E|\le3a$ the largest error of $FP$ still falls from about 0.055 to 0.015, in units of $1/a$.

**Mean energy.** In $\psi_3$, $\langle V\rangle=16958.3$ cm⁻¹ and $\langle T\rangle=350.0$ cm⁻¹. Their sum, 17308.3 cm⁻¹, is the mean of the numerical spectrum.

**Extra zeros.** If the wall is replaced by its tangent at $x=0$, the first extra zero for $v=0$ lies at $x_E=-8.1a$, about 23800 cm⁻¹ above $V(0)$. The exponential factor in (11) is there about $e^{-47}$. This locates the zero for the tangent line, not for the exponential wall.

## Using the formulas

- Evaluate $\theta$ from (6) at the largest $T$ in the band and the smallest $F$ where $\psi_v$ has weight. With $F$ at the centre of the example it is $700\times2.65/(3\times2938)=0.21$; with $F$ at the outer classical turning point, $x=\sqrt7\,a$, it is 0.34. For $v=0$ a much smaller value is needed, because the sixth derivative of $\psi_0$ at the centre is $-15\psi_0/a^6$ while $k^6=1/a^6$. On a linear curve with $\theta=0.21$, the largest first-order error of $FP$ is 4% of the peak of $\psi_v^2$ for $v=3$ but 39% for $v=0$, where plain reflection errs by 33%.
- Equation (10) can become slightly negative beside a node. The square of (1) divided by $F$ agrees with it to first order and cannot.
- If the transition moment $\mu(x)$ varies, replace $\psi_v$ by $\mu\psi_v$ in (1) and (10), whose derivation did not use the lower Schrödinger equation. The node rule (9) did use it. At a node $(\mu\psi_v)''=2\mu'\psi_v'$ and $(\mu\psi_v)'''=\mu\psi_v'''+3\mu''\psi_v'$, so the same linearisation adds $-\eta\,[\mu''/\mu+V''\mu'/(F\mu)]$ to (9). For $\mu=1+x/4a+x^2/20a^2$ in the example, this lowers the three zeros by 16, 15 and 12 cm⁻¹, against numerical shifts of 16.5, 12.7 and 8.5. A direct root search on (1) agrees only to first order and there misses the central zero by 24 cm⁻¹.
- The expansion fails where $F$ becomes small, as near the dissociation limit or at a shelf in $V$. Energies at which the upper curve has several turning points, inside a well or below the top of a barrier, lie outside this treatment. Above the dissociation limit and any barrier there is a single turning point. The derivation assumed a monotonic curve, but (9) uses only local derivatives of $V$ and remains accurate for nodes that lie over a steep inner wall.
- For a curve that rises to the right, reverse the sign of $x$ first.

Numbers in the example were calculated in double precision.
